# Raman singlet shift of a biaxially strained (001) film: verification in Python

```python
"""
Result under test: for a diamond-type crystal with exx = eyy and no shear,
    singlet shift = (p*ezz + 2*q*exx) / (2*w)   to first order in strain.
w    : unstrained optical angular frequency at zero wavevector
p, q : strain derivatives of squared angular frequency
       (parallel and perpendicular to the vibration, respectively)
exx, ezz : in-plane and normal strain, positive in tension
The bond model uses bond length = stretching constant = reduced mass = 1.
It tests the theory; it is not a fitted model of a particular material.
"""
import itertools
import numpy as np
import sympy as sp
from scipy.constants import c, pi
from scipy.optimize import brentq

# Symmetry: average an arbitrary strain-coupling tensor over the tetrahedral group.
group = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((-1, 1), repeat=3):
        if np.prod(signs) == 1:
            operation = np.zeros((3, 3))
            for row, column in enumerate(order):
                operation[row, column] = signs[row]
            group.append(operation)
assert len(group) == 24
characters = [(np.trace(g)**2 + np.trace(g @ g)) / 2 for g in group]
constant_count = np.mean(np.square(characters))
assert abs(constant_count - 3) < 1e-12

rng = np.random.default_rng(4)
tensor = rng.normal(size=(3, 3, 3, 3))
tensor = (tensor + tensor.transpose(1, 0, 2, 3)) / 2
tensor = (tensor + tensor.transpose(0, 1, 3, 2)) / 2
tensor = sum(np.einsum('ai,bj,ck,dl,ijkl->abcd', g, g, g, g, tensor)
             for g in group) / len(group)
test_x, test_z = 0.013, -0.008
coupling = np.einsum('ijkl,kl->ij', tensor, np.diag([test_x, test_x, test_z]))
pt, qt = tensor[0, 0, 0, 0], tensor[0, 0, 1, 1]
expected = [pt*test_x + qt*(test_x + test_z)]*2 + [pt*test_z + 2*qt*test_x]
assert np.allclose(np.linalg.eigvalsh(coupling), np.sort(expected), atol=1e-13)

# Microscopic energy as a function of strain and relative sublattice displacement.
ex, ey, ez, exy = sp.symbols('ex ey ez exy', real=True)
displacement = sp.symbols('ux uy uz', real=True)
strain_matrix = sp.Matrix([[ex, exy, 0], [exy, ey, 0], [0, 0, ez]])
directions = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
bonds = [(sp.eye(3) + strain_matrix) * sp.Matrix(d) / sp.sqrt(3)
         + sp.Matrix(displacement) for d in directions]
lengths = [sp.sqrt(b.dot(b)) for b in bonds]
anharmonicity = 2.8
bending = 0.07
energy = sum((1 - sp.exp(-anharmonicity*(length - 1)))**2
             / (2*anharmonicity**2) for length in lengths)
for i, j in itertools.combinations(range(4), 2):
    cosine = bonds[i].dot(bonds[j]) / (lengths[i]*lengths[j])
    energy += bending*(cosine + sp.Rational(1, 3))**2

at_rest = dict(zip(displacement, (0, 0, 0)))
strain_args = (ex, ey, ez, exy)
gradient = [sp.diff(energy, u) for u in displacement]
hessian = sp.Matrix(3, 3, lambda i, j: sp.diff(gradient[i], displacement[j]))
force_function = sp.lambdify(strain_args, [g.subs(at_rest) for g in gradient],
                             'numpy', cse=True)
dynamical = sp.lambdify(strain_args, hessian.subs(at_rest), 'numpy', cse=True)
static_energy = energy.subs(at_rest)
normal_stress_expr = sp.diff(static_energy, ez)
normal_stress = sp.lambdify(strain_args, normal_stress_expr, 'numpy', cse=True)
elastic_function = sp.lambdify(
    strain_args, [sp.diff(normal_stress_expr, ez), sp.diff(normal_stress_expr, ex)],
    'numpy', cse=True)

unstrained = np.array(dynamical(0., 0., 0., 0.), dtype=float)
model_w2 = unstrained[0, 0]
model_w = np.sqrt(model_w2)
assert model_w2 > 0
assert np.allclose(unstrained, model_w2*np.eye(3), atol=1e-12)

# Axial strain creates neither mode mixing nor a static sublattice displacement.
axial = np.array(dynamical(0.01, -0.004, 0.006, 0.), dtype=float)
assert np.max(np.abs(axial - np.diag(np.diag(axial)))) < 1e-12
assert np.max(np.abs(force_function(0.01, -0.004, 0.006, 0.))) < 1e-12
shear_force = np.array(force_function(0., 0., 0., 0.001), dtype=float)
assert abs(shear_force[2]) > 1e-5

# Obtain p and q from strain along x only, then predict the biaxial z mode.
step = 1e-4
slope = (np.array(dynamical(step, 0., 0., 0.), dtype=float)
         - np.array(dynamical(-step, 0., 0., 0.), dtype=float)) / (2*step)
model_p, model_q = slope[0, 0], slope[1, 1]


def free_surface_strain(in_plane):
    return brentq(lambda normal: normal_stress(in_plane, in_plane, normal, 0.),
                  -2*in_plane, in_plane, xtol=1e-15)


def biaxial_comparison(in_plane):
    normal = free_surface_strain(in_plane)
    matrix = np.array(dynamical(in_plane, in_plane, normal, 0.), dtype=float)
    values, vectors = np.linalg.eigh(matrix)
    z_mode = np.argmax(np.abs(vectors[2]))
    doublet_values = np.delete(values, z_mode)
    assert abs(vectors[2, z_mode]) > 1 - 1e-10
    assert abs(doublet_values[0] - doublet_values[1]) < 1e-11
    actual = np.sqrt(values[z_mode]) - model_w
    linear = (model_p*normal + 2*model_q*in_plane) / (2*model_w)
    actual_doublet = np.sqrt(np.mean(doublet_values)) - model_w
    linear_doublet = (model_p*in_plane + model_q*(in_plane + normal)) / (2*model_w)
    return actual, linear, actual_doublet, linear_doublet


small = biaxial_comparison(1e-4)
assert abs(small[0]/small[1] - 1) < 5e-3
assert abs(small[2] - small[3]) < 5e-3*abs(small[1])
coarse = biaxial_comparison(1e-3)
fine = biaxial_comparison(5e-4)
error_ratio = (coarse[0] - coarse[1]) / (fine[0] - fine[1])
assert abs(error_ratio - 4) < 0.2

model_c11, model_c12 = elastic_function(0., 0., 0., 0.)
relaxed = free_surface_strain(1e-4)
linear_relaxed = -2*model_c12/model_c11*1e-4
assert abs(relaxed/linear_relaxed - 1) < 2e-3

# Raman tensors from a sum of distance-dependent bond polarizabilities.


def polarizability(strain, shift):
    total = np.zeros((3, 3))
    for direction in directions:
        bond = (np.eye(3) + strain) @ (np.array(direction)/np.sqrt(3)) + shift
        length = np.linalg.norm(bond)
        unit = bond/length
        total += length**2*np.eye(3)
        total += length**3*(np.outer(unit, unit) - np.eye(3)/3)
    return total


def raman_tensors(strain):
    delta = 1e-5
    return [(polarizability(strain, delta*axis)
             - polarizability(strain, -delta*axis)) / (2*delta)
            for axis in np.eye(3)]


strained_raman = raman_tensors(np.diag([0.01, 0.01, -0.008]))
for mode, matrix in enumerate(strained_raman):
    i, j = [axis for axis in range(3) if axis != mode]
    allowed = np.zeros((3, 3), dtype=bool)
    allowed[i, j] = allowed[j, i] = True
    assert np.max(np.abs(matrix[~allowed])) < 1e-8
    assert abs(matrix[i, j]) > 0.1

# Worked film: rough values in the regime of strained silicon.
wavenumber = 520.0       # cm^-1
p_ratio, q_ratio = -1.8, -2.3
c11, c12 = 165.0, 64.0  # GPa
exx = 0.01
thickness = 8.0          # nm
lattice = 0.543          # nm
w = 2*pi*c*100*wavenumber
p, q = p_ratio*w**2, q_ratio*w**2
stiffness = np.array([[c11, c12, c12], [c12, c11, c12], [c12, c12, c11]])
compliance = np.linalg.inv(stiffness)
stress = exx/(compliance[0, 0] + compliance[0, 1])
ezz = (compliance @ np.array([stress, stress, 0.]))[2]
assert np.isclose(ezz, -2*c12/c11*exx, rtol=1e-12)
assert np.isclose(stress, (c11 + c12 - 2*c12**2/c11)*exx, rtol=1e-12)

to_wavenumber = 1/(2*pi*c*100)
shift_w = (p*ezz + 2*q*exx)/(2*w)
shift = shift_w*to_wavenumber
normal_part = p*ezz/(2*w)*to_wavenumber
plane_part = 2*q*exx/(2*w)*to_wavenumber
doublet = (p*exx + q*(exx + ezz))/(2*w)*to_wavenumber
root_shift = (np.sqrt(w**2 + p*ezz + 2*q*exx) - w)*to_wavenumber
strain_coefficient = shift/exx
stress_coefficient = shift/stress
assert np.isclose(strain_coefficient, wavenumber*(q_ratio - p_ratio*c12/c11))

# Size effects outside the linear model.
one_percent = biaxial_comparison(exx)
nonlinear_error = wavenumber*(one_percent[0] - one_percent[1])/model_w
constant_error = 0.10*(abs(normal_part) + abs(plane_part))
heating, thermal_slope = 10.0, -0.022
heating_shift = heating*thermal_slope
dispersion = 120.0  # cm^-1, coefficient of (wavevector*lattice/(2*pi))^2
confinement_shift = -dispersion*(lattice/(2*thickness))**2
aperture, refractive_index = 0.9, 4.0
sine = aperture/refractive_index
incoming = np.array([0., 1., 0.])
outgoing = np.array([np.sqrt(1 - sine**2), 0., -sine])
intensities = np.array([(outgoing @ matrix @ incoming)**2
                       for matrix in raman_tensors(np.zeros((3, 3)))])
doublet_fraction = np.sum(intensities[:2])/np.sum(intensities)
aperture_pull = doublet_fraction*(doublet - shift)
dislocation_spacing = 1000.0  # nm, in each in-plane direction
edge_component = lattice/(2*np.sqrt(2))
lost_strain = edge_component/dislocation_spacing
relaxation_shift = -strain_coefficient*lost_strain

print(f"Independent strain-coupling constants: {constant_count:.0f}")
print(f"Bond model anharmonicity (inverse bond lengths): {anharmonicity:.1f}")
print(f"Bond model bending constant (reduced units): {bending:.2f}")
print(f"Bond model squared frequency (reduced units): {model_w2:.5f}")
print(f"Bond model p/w^2 (dimensionless): {model_p/model_w2:.4f}")
print(f"Bond model q/w^2 (dimensionless): {model_q/model_w2:.4f}")
print(f"Bond model C12/C11 (dimensionless): {model_c12/model_c11:.4f}")
print(f"Bond model singlet shift/w at strain 0.0001, diagonalized: {small[0]/model_w:.6e}")
print(f"Bond model singlet shift/w at strain 0.0001, linear: {small[1]/model_w:.6e}")
print(f"Bond model doublet shift/w at strain 0.0001, diagonalized: {small[2]/model_w:.6e}")
print(f"Bond model doublet shift/w at strain 0.0001, linear: {small[3]/model_w:.6e}")
print(f"Error ratio when strain falls from 0.001 to 0.0005: {error_ratio:.4f}")
print(f"Film unstrained wavenumber: {wavenumber:.1f} cm^-1")
print(f"Film unstrained angular frequency: {w:.5e} rad/s")
print(f"Film p/w^2, q/w^2 (dimensionless): {p_ratio:.1f}, {q_ratio:.1f}")
print(f"Film p: {p:.4e} s^-2")
print(f"Film q: {q:.4e} s^-2")
print(f"Film C11, C12: {c11:.0f}, {c12:.0f} GPa")
print(f"Film thickness: {thickness:.1f} nm")
print(f"Film lattice constant: {lattice:.3f} nm")
print(f"In-plane strain: {100*exx:.3f} %")
print(f"Normal strain: {100*ezz:.4f} %")
print(f"Biaxial stress: {stress:.4f} GPa")
print(f"Normal-strain part of singlet shift: {normal_part:.4f} cm^-1")
print(f"In-plane part of singlet shift: {plane_part:.4f} cm^-1")
print(f"Singlet shift, linear: {shift:.4f} cm^-1")
print(f"Singlet shift, linear: {shift_w:.4e} rad/s")
print(f"Singlet line position: {wavenumber + shift:.3f} cm^-1")
print(f"Doublet shift, linear: {doublet:.4f} cm^-1")
print(f"Singlet shift per unit in-plane strain: {strain_coefficient:.2f} cm^-1")
print(f"Singlet shift per biaxial stress: {stress_coefficient:.4f} cm^-1/GPa")
print(f"Strain change for a 0.1 cm^-1 line change: {0.1/abs(strain_coefficient):.3e}")
print(f"Singlet shift with square root kept: {root_shift:.4f} cm^-1")
print(f"Square-root correction alone: {root_shift - shift:.4f} cm^-1")
print(f"Nonlinear phonon error at exact normal strain, bond-model estimate: {nonlinear_error:.4f} cm^-1")
print(f"Worst error for 10 % uncertainty in p and q: {constant_error:.4f} cm^-1")
print(f"Assumed laser heating: {heating:.1f} K")
print(f"Assumed thermal line slope: {thermal_slope:.3f} cm^-1/K")
print(f"Heating shift: {heating_shift:.4f} cm^-1")
print(f"Apparent strain if heating is ignored: {heating_shift/strain_coefficient:.3e}")
print(f"Assumed phonon dispersion coefficient: {dispersion:.1f} cm^-1")
print(f"Thin-film confinement shift: {confinement_shift:.4f} cm^-1")
print(f"Objective numerical aperture: {aperture:.1f}")
print(f"Assumed film refractive index: {refractive_index:.1f}")
print(f"Doublet intensity fraction, edge ray tilted in xz plane: {100*doublet_fraction:.3f} %")
print(f"Line-centroid pull, edge ray tilted in xz plane: {aperture_pull:.4f} cm^-1")
print(f"Assumed dislocation spacing: {dislocation_spacing:.0f} nm")
print(f"In-plane edge component per dislocation: {edge_component:.4f} nm")
print(f"Mean strain lost to dislocations: {lost_strain:.3e}")
print(f"Line-centroid change from mean dislocation relief: {relaxation_shift:.4f} cm^-1")
print("all assertions hold")
```

Printed output:

```
Independent strain-coupling constants: 3
Bond model anharmonicity (inverse bond lengths): 2.8
Bond model bending constant (reduced units): 0.07
Bond model squared frequency (reduced units): 1.99704
Bond model p/w^2 (dimensionless): -1.1434
Bond model q/w^2 (dimensionless): -1.8971
Bond model C12/C11 (dimensionless): 0.3588
Bond model singlet shift/w at strain 0.0001, diagonalized: -1.486844e-04
Bond model singlet shift/w at strain 0.0001, linear: -1.486939e-04
Bond model doublet shift/w at strain 0.0001, diagonalized: -8.399027e-05
Bond model doublet shift/w at strain 0.0001, linear: -8.396986e-05
Error ratio when strain falls from 0.001 to 0.0005: 4.0061
Film unstrained wavenumber: 520.0 cm^-1
Film unstrained angular frequency: 9.79499e+13 rad/s
Film p/w^2, q/w^2 (dimensionless): -1.8, -2.3
Film p: -1.7270e+28 s^-2
Film q: -2.2067e+28 s^-2
Film C11, C12: 165, 64 GPa
Film thickness: 8.0 nm
Film lattice constant: 0.543 nm
In-plane strain: 1.000 %
Normal strain: -0.7758 %
Biaxial stress: 1.7935 GPa
Normal-strain part of singlet shift: 3.6305 cm^-1
In-plane part of singlet shift: -11.9600 cm^-1
Singlet shift, linear: -8.3295 cm^-1
Singlet shift, linear: -1.5690e+12 rad/s
Singlet line position: 511.671 cm^-1
Doublet shift, linear: -6.0210 cm^-1
Singlet shift per unit in-plane strain: -832.95 cm^-1
Singlet shift per biaxial stress: -4.6442 cm^-1/GPa
Strain change for a 0.1 cm^-1 line change: 1.201e-04
Singlet shift with square root kept: -8.3973 cm^-1
Square-root correction alone: -0.0678 cm^-1
Nonlinear phonon error at exact normal strain, bond-model estimate: 0.0509 cm^-1
Worst error for 10 % uncertainty in p and q: 1.5591 cm^-1
Assumed laser heating: 10.0 K
Assumed thermal line slope: -0.022 cm^-1/K
Heating shift: -0.2200 cm^-1
Apparent strain if heating is ignored: 2.641e-04
Assumed phonon dispersion coefficient: 120.0 cm^-1
Thin-film confinement shift: -0.1382 cm^-1
Objective numerical aperture: 0.9
Assumed film refractive index: 4.0
Doublet intensity fraction, edge ray tilted in xz plane: 5.062 %
Line-centroid pull, edge ray tilted in xz plane: 0.1169 cm^-1
Assumed dislocation spacing: 1000 nm
In-plane edge component per dislocation: 0.1920 nm
Mean strain lost to dislocations: 1.920e-04
Line-centroid change from mean dislocation relief: 0.1599 cm^-1
all assertions hold
```
